# Ion impact settings from particle and power balance in a plasma: verification in Python

```python
"""Global model of a low-pressure plane discharge with one ion species.
Result under test: particle balance  N*l = u*F(b)/K_i  fixes the electron
temperature T without the plasma density; power balance S = n_s*u*eps then
gives the density.  Atomic units inside, eV and angstrom in the output.
N gas density, l half-gap, u = sqrt(T/M) Bohm speed, M ion mass,
K_i ionization rate coefficient, K_c ion-gas momentum-loss coefficient,
b = 1 + K_c/K_i, n_s edge density, eps energy spent per lost ion pair,
S absorbed power per electrode area (one half-gap)."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, hyp2f1

EV = sc.physical_constants['Hartree energy in eV'][0]
ANG = sc.physical_constants['Bohr radius'][0] * 1e10
SEC = sc.physical_constants['atomic unit of time'][0]
RATE = ANG**3 / SEC                 # atomic unit of rate coefficient in A^3/s
FLUX = 1 / (ANG**2 * SEC)           # atomic unit of particle flux in 1/(A^2 s)

# Round model parameters
M = 40 * sc.atomic_mass / sc.m_e
I, EX = 16 / EV, 12 / EV            # ionization and excitation thresholds
Z_I, Z_X, Z_S = 4.0, 1.0, 1.0       # strengths: ionization, excitation, step
SIGMA = 10 / ANG**2                 # elastic momentum-transfer cross section
KC = 1e15 / RATE
N_GAS = 1e-10 * ANG**3
L = 5e8 / ANG
S = 50 / (EV * FLUX)
GAMMA_M = 1e5 * SEC                 # metastable loss frequency, counterexample


def thomson(E, threshold, strength):
    return np.pi * strength / E * (1 / threshold - 1 / E)


def k_closed(T, threshold, strength):
    return (np.sqrt(8 * np.pi) * strength * expn(2, threshold / T)
            / (threshold * np.sqrt(T)))


def k_quad(sigma, T, threshold):
    """Maxwell average of sigma*v from its definition."""
    z0 = threshold / T
    value = quad(lambda z: sigma(T * z) * np.sqrt(2 * T * z) * np.sqrt(z)
                 * np.exp(-(z - z0)), z0, z0 + 50,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return 2 / np.sqrt(np.pi) * np.exp(-z0) * value


def elastic_loss(T):
    return 4 * SIGMA * T * np.sqrt(8 * T / np.pi) / M


def bohm(T):
    return np.sqrt(T / M)


def F(b):
    return (1 + 1 / b) * np.arctan(np.sqrt(b)) / np.sqrt(b) - 1 / b


def required_Nl(T, ki=None, kc=KC):
    ki = k_closed(T, I, Z_I) if ki is None else ki
    return bohm(T) * F(1 + kc / ki) / ki


def temperature(Nl, low, high):
    return brentq(lambda T: np.log(required_Nl(T) / Nl), low, high)


def edge_ratio(b):
    return (1 + b) ** (-(1 + b) / (2 * b))


def presheath_work(b):
    p = (1 + b) / (2 * b)
    return hyp2f1(0.5, p, 1.5, -b) / edge_ratio(b) - 1


def sheath(T):
    return 0.5 * T * np.log(M / (2 * np.pi))


def wall_energy(T):
    b = 1 + KC / k_closed(T, I, Z_I)
    return 2 * T + sheath(T) + presheath_work(b) * T


def volume_loss(T):
    """Collisional energy loss rate per electron and per gas atom density."""
    return (I * k_closed(T, I, Z_I) + EX * k_closed(T, EX, Z_X)
            + elastic_loss(T))


def pair_cost(T):
    return volume_loss(T) / k_closed(T, I, Z_I) + wall_energy(T)


def centre_density(T, power):
    b = 1 + KC / k_closed(T, I, Z_I)
    return power / (bohm(T) * pair_cost(T)) / edge_ratio(b)


def integrate_ions(T, n0, stepwise=False):
    """Integrate raw continuity and momentum balances from centre to w = 1.
    Returns edge density, edge position/l, integral n dx/l, integral -w dn."""
    u = bohm(T)
    ki = k_quad(lambda E: thomson(E, I, Z_I), T, I)
    kx = k_quad(lambda E: thomson(E, EX, Z_X), T, EX)
    ks = k_quad(lambda E: thomson(E, I - EX, Z_S), T, I - EX)
    B = L * N_GAS * KC / u

    def rhs(w, y):
        n = y[0]
        extra = kx * ks * n / (GAMMA_M + ks * n) if stepwise else 0.0
        A = L * N_GAS * (ki + extra) / u
        matrix = np.array([[w, -A * n], [1.0, (A + B) * n * w]])
        dn, dx = np.linalg.solve(matrix, np.array([-n, -n * w]))
        return [dn, dx, n * dx, -w * dn]

    tol = 1e-12 * np.array([n0, 1, n0, n0])
    return solve_ivp(rhs, (0, 1), [n0, 0, 0, 0], method='DOP853',
                     rtol=1e-10, atol=tol).y[:, -1]


def shoot_temperature(n0, stepwise=False):
    return brentq(lambda T: integrate_ions(T, n0, stepwise)[1] - 1,
                  0.06 * I, 0.4 * I, xtol=1e-11)


def evolution(y, power, gas):
    """Rates of change of (ln mean density, T), quasi-static ion profile."""
    ln_n, T = y
    ki = k_closed(T, I, Z_I)
    loss = bohm(T) * F(1 + KC / ki) / L
    growth = gas * ki - loss
    W = gas * volume_loss(T) + loss * wall_energy(T)
    return np.array([growth,
                     2 / 3 * (power / (L * np.exp(ln_n)) - W) - T * growth])


def eigenvalues(T, gas):
    W = gas * k_closed(T, I, Z_I) * pair_cost(T)
    y0 = np.array([np.log(S / (L * W)), T])
    J = np.zeros((2, 2))
    for j, step in enumerate((1e-5, 1e-5 * T)):
        d = np.zeros(2)
        d[j] = step
        J[:, j] = (evolution(y0 + d, S, gas)
                   - evolution(y0 - d, S, gas)) / (2 * step)
    return np.linalg.eigvals(J)


# Solution by the two successive balances
T = temperature(N_GAS * L, 0.05 * I, 0.4 * I)
ki, kx = k_closed(T, I, Z_I), k_closed(T, EX, Z_X)
b, u, eps = 1 + KC / ki, bohm(T), pair_cost(T)
h, q, V = edge_ratio(b), presheath_work(b), sheath(T)
ns = S / (u * eps)
n0 = centre_density(T, S)
nmean = ns / F(b)

# Rate coefficients against Maxwell averages
for t in (0.1 * I, T, 0.5 * I, 2 * I):
    assert np.isclose(k_quad(lambda E: thomson(E, I, Z_I), t, I),
                      k_closed(t, I, Z_I), rtol=1e-7)
    assert np.isclose(k_quad(lambda E: SIGMA * 2 * E / M, t, 0),
                      elastic_loss(t), rtol=1e-7)

# Floating sheath: escaping electron flux and mean energy at the wall
vc = np.sqrt(2 * V)


def maxwell_flux(v):
    return v * np.exp(-v * v / (2 * T)) / np.sqrt(2 * np.pi * T)


top = vc + 12 * np.sqrt(T)
e_flux = quad(maxwell_flux, vc, top, epsabs=0, epsrel=1e-10)[0]
e_norm = quad(lambda v: (v * v / 2 - V) * maxwell_flux(v), vc, top,
              epsabs=0, epsrel=1e-10)[0]
assert np.isclose(e_flux, u, rtol=1e-7)
assert np.isclose(e_norm / e_flux + T, 2 * T, rtol=1e-7)

# Shooting on the raw ion equations, at two very different densities
T_shoot = shoot_temperature(n0)
T_shoot_dense = shoot_temperature(100 * n0)
assert np.isclose(T_shoot, T, rtol=1e-6)
assert np.isclose(T_shoot_dense, T, rtol=1e-6)
edge_n, edge_x, n_int, work = integrate_ions(T, n0)
assert np.isclose(edge_n / n0, h, rtol=1e-7)
assert np.isclose(n_int, nmean, rtol=1e-6)
assert np.isclose(work / edge_n, q, rtol=1e-6)
local_loss = (I * k_quad(lambda E: thomson(E, I, Z_I), T, I)
              + EX * k_quad(lambda E: thomson(E, EX, Z_X), T, EX)
              + k_quad(lambda E: SIGMA * 2 * E / M, T, 0))
S_sum = (L * N_GAS * n_int * local_loss + u * T * work
         + edge_n * (e_flux * (V + T) + e_norm))
assert np.isclose(S_sum, S, rtol=1e-6)

# Uniqueness below 2I/5, also for a logarithmic cross section


def log_sigma(E):
    return 4 * np.log(E / I) / (E * I)


grid = np.linspace(0.05 * I, 0.4 * I, 40)
k_log = np.array([k_quad(log_sigma, t, I) for t in grid])
for kc in (0.0, KC, 100 * KC):
    assert np.all(np.diff(required_Nl(grid, kc=kc)) < 0)
    assert np.all(np.diff(required_Nl(grid, k_log, kc)) < 0)
t, d = 0.2 * I, 1e-3
slope = np.log(k_quad(log_sigma, t * np.exp(d), I)
               / k_quad(log_sigma, t * np.exp(-d), I)) / (2 * d)
mean_E = k_quad(lambda E: E * log_sigma(E), t, I) / k_quad(log_sigma, t, I)
assert np.isclose(slope, mean_E / t - 1.5, rtol=1e-4)
b_grid = np.logspace(0, 6, 100)
assert np.all(np.diff(np.sqrt(b_grid) * F(b_grid)) > 0)

# Minimum of N*l, two roots above it, and their stability
best = minimize_scalar(lambda s: np.log(required_Nl(I * np.exp(s))),
                       bounds=(np.log(0.4), np.log(100)), method='bounded')
T_min = I * np.exp(best.x)
Nl_min = required_Nl(T_min)
assert required_Nl(0.4 * I) > Nl_min and required_Nl(100 * I) > Nl_min
Nl_two = 1.2 * Nl_min
T_low = temperature(Nl_two, 0.05 * I, T_min)
T_high = temperature(Nl_two, T_min, 1000 * I)
eig_main = eigenvalues(T, N_GAS)
eig_low = eigenvalues(T_low, Nl_two / L)
eig_high = eigenvalues(T_high, Nl_two / L)
assert max(eig_main.real) < 0 and max(eig_low.real) < 0
assert max(eig_high.real) > 0 > min(eig_high.real)

# Time evolution at two powers: same temperature, density in power ratio
final = []
for factor in (1, 10):
    run = solve_ivp(lambda t, y: evolution(y, factor * S, N_GAS),
                    (0, 80 / (N_GAS * ki)), [np.log(0.3 * nmean), 0.7 * T],
                    method='LSODA', rtol=1e-9, atol=1e-11)
    assert run.success
    final.append(run.y[:, -1])
    assert np.isclose(final[-1][1], T, rtol=1e-5)
    assert np.isclose(np.exp(final[-1][0]), factor * nmean, rtol=1e-4)

# Counterexample: ionization through metastables depends on density
T_step = shoot_temperature(n0, True)
T_step10 = shoot_temperature(10 * n0, True)
assert T_step10 < 0.99 * T_step < 0.99 * T

debye = np.sqrt(T / (4 * np.pi * ns))
assert debye < 0.02 * L

print(f"ion mass                     {M * sc.m_e / sc.atomic_mass:.1f} u")
print(f"thresholds I, E_x            {I*EV:.1f}, {EX*EV:.1f} eV")
print(f"strengths Z_i, Z_x, Z_step   {Z_I:.0f}, {Z_X:.0f}, {Z_S:.0f}")
print(f"elastic cross section        {SIGMA*ANG**2:.1f} A^2")
print(f"K_c                          {KC*RATE:.3e} A^3/s")
print(f"gas density N                {N_GAS/ANG**3:.3e} A^-3")
print(f"half-gap l                   {L*ANG:.3e} A")
print(f"N*l                          {N_GAS*L/ANG**2:.4f} A^-2")
print(f"absorbed power S             {S*EV*FLUX:.2f} eV/(A^2 s)")
print(f"S converted                  {S*EV*FLUX*sc.e*1e20:.1f} W/m^2")
print(f"electron temperature T       {T*EV:.5f} eV")
print(f"T converted                  {T*EV*sc.e/sc.k:.0f} K")
print(f"T by shooting, n0            {T_shoot*EV:.5f} eV")
print(f"T by shooting, 100 n0        {T_shoot_dense*EV:.5f} eV")
print(f"K_i                          {ki*RATE:.4e} A^3/s")
print(f"K_x                          {kx*RATE:.4e} A^3/s")
print(f"Bohm speed u                 {u*ANG/SEC:.4e} A/s")
print(f"ionization frequency N K_i   {N_GAS*ki/SEC:.4e} 1/s")
print(f"b                            {b:.4f}")
print(f"F(b)                         {F(b):.5f}")
print(f"edge/centre density          {h:.5f}")
print(f"presheath work factor q      {q:.5f}")
print(f"sheath drop V                {V*EV:.3f} eV")
print(f"excitation cost per pair     {EX*kx/ki*EV:.3f} eV")
print(f"elastic cost per pair        {elastic_loss(T)/ki*EV:.3f} eV")
print(f"electron wall energy 2T      {2*T*EV:.3f} eV")
print(f"presheath work qT            {q*T*EV:.3f} eV")
print(f"total cost eps               {eps*EV:.3f} eV")
print(f"edge density n_s             {ns/ANG**3:.4e} A^-3")
print(f"mean density                 {nmean/ANG**3:.4e} A^-3")
print(f"centre density n0            {n0/ANG**3:.4e} A^-3")
print(f"n0 converted                 {n0/ANG**3*1e30:.4e} m^-3")
print(f"ion flux to surface          {ns*u*FLUX:.4f} 1/(A^2 s)")
print(f"directed ion energy V+T/2    {(V+T/2)*EV:.3f} eV")
print(f"edge Debye length            {debye*ANG:.3e} A")
print(f"S from summed local losses   {S_sum*EV*FLUX:.5f} eV/(A^2 s)")
for factor, y in zip((1, 10), final):
    print(f"evolved at {factor:2d} S: T = {y[1]*EV:.5f} eV, "
          f"mean n = {np.exp(y[0])/ANG**3:.4e} A^-3")
for factor in (0.5, 2, 4):
    t = temperature(factor * N_GAS * L, 0.05 * I, 0.4 * I)
    print(f"gas density x {factor:3.1f}: T = {t*EV:.4f} eV, "
          f"n0 = {centre_density(t, S)/ANG**3:.4e} A^-3")
print(f"uniqueness bound 2I/5        {0.4*I*EV:.2f} eV")
print(f"minimum N*l                  {Nl_min/ANG**2:.4e} A^-2")
print(f"T at minimum N*l             {T_min*EV:.2f} eV")
print(f"roots at 1.2 x minimum       {T_low*EV:.2f}, {T_high*EV:.2f} eV")
print(f"largest growth, main root    {max(eig_main.real)/SEC:.3e} 1/s")
print(f"largest growth, low root     {max(eig_low.real)/SEC:.3e} 1/s")
print(f"largest growth, high root    {max(eig_high.real)/SEC:.3e} 1/s")
print(f"metastable loss frequency    {GAMMA_M/SEC:.2e} 1/s")
print(f"T with metastables, n0       {T_step*EV:.4f} eV")
print(f"T with metastables, 10 n0    {T_step10*EV:.4f} eV")
print("PASS")
```

Printed output:

```
ion mass                     40.0 u
thresholds I, E_x            16.0, 12.0 eV
strengths Z_i, Z_x, Z_step   4, 1, 1
elastic cross section        10.0 A^2
K_c                          1.000e+15 A^3/s
gas density N                1.000e-10 A^-3
half-gap l                   5.000e+08 A
N*l                          0.0500 A^-2
absorbed power S             50.00 eV/(A^2 s)
S converted                  801.1 W/m^2
electron temperature T       2.64247 eV
T converted                  30665 K
T by shooting, n0            2.64247 eV
T by shooting, 100 n0        2.64247 eV
K_i                          2.0052e+14 A^3/s
K_x                          3.7888e+14 A^3/s
Bohm speed u                 2.5247e+13 A/s
ionization frequency N K_i   2.0052e+04 1/s
b                            5.9870
F(b)                         0.39712
edge/centre density          0.32162
presheath work factor q      0.94911
sheath drop V                12.366 eV
excitation cost per pair     22.673 eV
elastic cost per pair        0.079 eV
electron wall energy 2T      5.285 eV
presheath work qT            2.508 eV
total cost eps               58.911 eV
edge density n_s             3.3618e-14 A^-3
mean density                 8.4654e-14 A^-3
centre density n0            1.0453e-13 A^-3
n0 converted                 1.0453e+17 m^-3
ion flux to surface          0.8487 1/(A^2 s)
directed ion energy V+T/2    13.687 eV
edge Debye length            6.591e+05 A
S from summed local losses   50.00000 eV/(A^2 s)
evolved at  1 S: T = 2.64247 eV, mean n = 8.4654e-14 A^-3
evolved at 10 S: T = 2.64247 eV, mean n = 8.4654e-13 A^-3
gas density x 0.5: T = 3.1097 eV, n0 = 7.9969e-14 A^-3
gas density x 2.0: T = 2.2573 eV, n0 = 1.5037e-13 A^-3
gas density x 4.0: T = 1.9356 eV, n0 = 2.3882e-13 A^-3
uniqueness bound 2I/5        6.40 eV
minimum N*l                  7.8361e-04 A^-2
T at minimum N*l             26.19 eV
roots at 1.2 x minimum       14.02, 55.67 eV
largest growth, main root    -1.835e+04 1/s
largest growth, low root     -2.903e+04 1/s
largest growth, high root    4.134e+04 1/s
metastable loss frequency    1.00e+05 1/s
T with metastables, n0       2.6081 eV
T with metastables, 10 n0    2.4458 eV
PASS
```
